**Question**

I am working on the Lipkin model: N fermions, two levels at ±ε/2, each N-fold degenerate, and

H = ε J_z − (V/2)(J₊² + J₋²), V > 0, χ = V(N−1)/ε.

The exercise asks me to show that the RPA frequency is ε√(1−χ²) for χ < 1, to find the RPA correlation energy, and to compare both with exact diagonalization as N grows.

I can't get the energy to work. I took half the sum of (RPA frequency − diagonal element of A) over all N² particle-hole modes. For N = 4 and χ = 0.8 this gives −0.47 ε, but diagonalization gives −0.20 ε. Is RPA this bad here, or is my sum wrong? And should the agreement improve steadily with N?

**Answer**

The sum is the problem: with antisymmetrized matrix elements it counts the second-order energy twice. The derivation below shows which part of it to keep.

**Setting up**

Let m = 1…N label the states in each level, and define

J₊ = Σ_m c†_{m+} c_{m−}, J₋ = (J₊)†, J_z = ½ Σ_m (n_{m+} − n_{m−}).

These obey [J_z, J_±] = ±J_± and [J₊, J₋] = 2J_z. The reference |0⟩ has the lower level full, so J₋|0⟩ = 0 and J_z|0⟩ = −(N/2)|0⟩. Since ⟨J_±²⟩ = 0, its energy is −Nε/2. Correlation energies are measured from there.

First check that this is the right mean field. Rotate every spin by θ away from "down", with azimuth φ. Each spin then has ⟨s_z⟩ = −½ cos θ and |⟨s₊⟩| = ½ sin θ. Because s₊² = 0 for one spin, J₊² contains N(N−1) products of different spins, and

E(θ,φ) = −(Nε/2)[cos θ + (χ/2) sin²θ cos 2φ].

The best azimuth is φ = 0, where dE/dθ = (Nε/2) sin θ (1 − χ cos θ). Among these common rotations the minimum is at θ = 0 for χ ≤ 1. For χ > 1 it moves to cos θ = 1/χ, and RPA must then be built on the rotated state.

**The frequency**

Let O† = J₊/√N, so that ⟨[O,O†]⟩ = −2⟨J_z⟩/N = 1. Take the excitation operator Q† = X O† − Y O. An exact excitation satisfies [H,Q†]|Ψ₀⟩ = ωQ†|Ψ₀⟩ and Q|Ψ₀⟩ = 0, hence

⟨[δQ,[H,Q†]]⟩ = ω⟨[δQ,Q†]⟩.

RPA evaluates these averages in |0⟩. Define

A = ⟨[O,[H,O†]]⟩, B = −⟨[O,[H,O]]⟩.

Choosing δQ = O, and then δQ = O† (whose double commutators are Hermitian conjugates of the first pair), gives

A X + B Y = ωX,
B X + A Y = −ωY.

So (A−ω)X = −BY and (A+ω)Y = −BX. Multiplying them gives ω² = A² − B².

For A we need

[H,J₊] = εJ₊ + V(J₋J_z + J_zJ₋).

The commutator of J₋ with the V term is proportional to J₋², whose average vanishes. The first term gives ε⟨−2J_z⟩ = εN. Dividing by N, A = ε.

For B we need

[H,J₋] = −εJ₋ − V(J₊J_z + J_zJ₊).

With [J₋,J₊] = −2J_z and [J₋,J_z] = J₋,

[J₋, J₊J_z + J_zJ₊] = −4J_z² + J₊J₋ + J₋J₊.

In |0⟩ the three terms average to −N², 0 and N, which add up to −N(N−1). Thus ⟨[J₋,[H,J₋]]⟩ = VN(N−1), and

B = −V(N−1) = −εχ,
**ω = ε√(1−χ²) ≡ εw.**

**The correlation energy**

Label the J = N/2 states by the number n of excitations, J_z = −N/2 + n. Applying J₊ twice gives

J₊²|n⟩ = √[(n+1)(n+2)(N−n)(N−n−1)] |n+2⟩.

A boson has b†²|n⟩ = √[(n+1)(n+2)] |n+2⟩. Therefore, with n = b†b,

J₊² = b†² R, R = √[(N−n)(N−n−1)].

Since V = εχ/(N−1), and R/(N−1) → 1 when n ≪ N, the leading Hamiltonian is

H + Nε/2 ≈ ε b†b − (εχ/2)(b†² + b²).

Set b = uβ + vβ† with real u, v and u² − v² = 1. Then

b†b = (u²+v²)β†β + v² + uv(β² + β†²),
b² + b†² = (u²+v²)(β² + β†²) + 2uv(2β†β + 1).

The β² terms cancel if 2uv = χ(u²+v²). Together with (u²+v²)² − (2uv)² = 1 this gives u²+v² = 1/w and 2uv = χ/w. The coefficient of β†β is

ε(u²+v²) − 2εχuv = ε(1−χ²)/w = εw,

the RPA frequency again. The constant is

εv² − εχuv = (ε/2)[1/w − 1 − χ²/w] = (ε/2)(w − 1),

so

**E_c = (ω − ε)/2 = (ε/2)[√(1−χ²) − 1].**

This is the shift of the zero-point energy, from ε/2 to ω/2, of one collective mode, not of N² modes. For χ = 0.8, ω = 0.6 ε and E_c = ½(0.6 − 1)ε = −0.2 ε.

**What went wrong in your sum**

For the individual pairs c†_{p+}c_{h−}, A is ε times the unit matrix, because V changes the number of excitations by two. B_{ij} is the amplitude with which H creates pairs i and j from |0⟩:

- Pairs (m,m) and (m′,m′) with m ≠ m′ give −V.
- Pairs (p,h) = (m,m′) and (m′,m) give +V, because two annihilators are interchanged.
- All other elements vanish.

The first block has eigenvalue −V(N−1) once and +V a further N−1 times. The second gives ±V, N(N−1) eigenvalues in total. So besides the collective mode there are N²−1 modes at √(ε²−V²).

For N = 4 and χ = 0.8, V = 0.26667 ε and these 15 modes lie at 0.96379 ε. Your sum is

½(0.6 − 1)ε + (15/2)(0.96379 − 1)ε = −0.2 ε − 0.2716 ε = −0.4716 ε.

To second order in V, the sum over all modes is

−(V²/4ε)[(N−1)² + (N²−1)] = −V²N(N−1)/(2ε).

Direct perturbation theory uses ⟨2|H|0⟩ = −(V/2)√[2N(N−1)] and the denominator 2ε, which gives

E₂ = −V²N(N−1)/(4ε) = −εχ²N/[4(N−1)],

half as much. The state with m and m′ both excited has been counted once as (m,m)(m′,m′) and once as (m,m′)(m′,m).

A larger N does not repair this. Each extra shift is about −V²/(2ε), of order 1/N², but there are N²−1 of them, and half their sum tends to −εχ²/4. At N = 1000 and χ = 0.8 the full sum is −0.360 ε, while the exact energy is −0.200 ε.

The collective mode alone gives −εχ²/4 at second order. That is (N−1)/N times the exact E₂, so it is correct in the large-N limit.

**Exact diagonalization**

The ground state has J = N/2. To see this for N ≥ 3, first put one particle in each m. In the basis of individual spins, the off-diagonal elements of H are zero or −V, and they connect all configurations with the same parity of n. The lowest state of each parity is therefore unique, with positive coefficients, hence symmetric under permutations.

Configurations with empty and doubly occupied m have fewer active spins: such an m has s_z = 0 and is annihilated by its terms in J₊ and J₋, so it adds nothing to the energy, which is then that of the k singly occupied m alone, with lowest value E_k. At fixed V, adding a "down" spin to the ground state of k−1 spins gives a trial energy E_{k−1} − ε/2, since the new coupling has zero average. So E_k ≤ E_{k−1} − ε/2, and fewer active spins cannot win.

It remains to diagonalize two tridiagonal matrices, for even and odd n, with diagonal εn and off-diagonal elements

−(V/2)√[(n+1)(n+2)(N−n)(N−n−1)].

The lowest even eigenvalue is the correlation energy. The lowest odd one minus it is the gap to compare with ω. For χ = 0.8, in units of ε:

| N | exact E_c | exact gap |
|---|---|---|
| 4 | −0.2030 | 0.9224 |
| 10 | −0.1920 | 0.7702 |
| 20 | −0.1931 | 0.7038 |
| 100 | −0.1977 | 0.6280 |
| 1000 | −0.1997 | 0.6031 |
| RPA | −0.2000 | 0.6000 |

At χ = 0.8 the energy does not approach its limit steadily (at χ = 0.5 the printed errors do shrink steadily with N, with one sign). At N = 4 it is close to RPA, but at N = 10 the deviation is larger and has the opposite sign. The gap at N = 4 is still more than 50% above ω, so the good energy there is no evidence that RPA works for four particles.

**How fast the errors vanish**

Expanding R one order further,

R/(N−1) = 1 − (n − ½)/N + O(1/N²),

which adds to the boson Hamiltonian

H₁ = (εχ/2N)[b†²(n − ½) + h.c.].

To order 1/N its average is enough. Let s = ⟨b†b⟩ = v² = (1/w − 1)/2 and m₂ = ⟨b²⟩ = uv = χ/(2w). Since b†²n = b†³b, Wick's theorem gives ⟨b†³b⟩ = 3m₂s, and

E_exact − E_c ≈ (εχ/N) m₂(3s − ½) = εχ²(3 − 4w)/(4Nw²).

For the gap, compare the averages in the states with one and zero β quanta. Adding a quantum changes ⟨b†b⟩ by u²+v² = 1/w and ⟨b†²⟩ by 2uv = χ/w. The fully normal-ordered quartic term needs two quanta and drops out. Hence ⟨b†³b⟩ changes by

3m₂/w + 3sχ/w = 3χ(2−w)/(2w²),

and

gap − ω ≈ (εχ/N)[3χ(2−w)/(2w²) − χ/(2w)] = εχ²(3 − 2w)/(Nw²).

For χ = 0.8, w = 0.6, the coefficients of 1/N are

0.64 × 0.6/(4 × 0.36) ε = 0.267 ε for the energy,
0.64 × 1.8/0.36 ε = 3.2 ε for the gap.

Both errors fall as 1/N. At this χ the gap error is 12 times the energy error, or 4 times when each is divided by its RPA value (ω = 0.6 ε and |E_c| = 0.2 ε). Extrapolating the exact results from N = 2000 and 4000 confirms both coefficients in the numerical check.

The energy error changes sign at w = 3/4, or χ ≈ 0.661. At large N the exact energy lies below the RPA value for smaller χ and above it for larger χ. The RPA energy is thus not a variational upper bound.

**Near χ = 1**

The limit N → ∞ was taken at fixed χ < 1. As w → 0 the gap correction grows as 3ε/(Nw²), and it becomes comparable with ω = εw when w³ ~ 1/N. This estimate suggests that at χ = 1, where RPA gives zero, the true gap scales as N^(−1/3). Diagonalization gives 0.0368 ε at N = 10⁵ and 0.0172 ε at N = 10⁶, an exponent of −0.331, consistent with the estimate. At finite N the gap stays open; the zero RPA frequency marks the instability of the undeformed mean field.

What the check program prints

The program is published apart. Its output:

```
All energies in units of eps; E_corr is relative to -N eps/2
N=4, chi=0.8: V = 0.26667, A = 1.00000, B = -0.80000
N=4 RPA modes: collective 0.60000, other 15 modes at 0.96379
N=4 all-mode sum = -0.47158, exact E_corr = -0.20303
N=4, chi=0.02: all-mode sum / exact E_corr = 2.0002
Mean-field angle (degrees): chi=0.9: 0.0, chi=1.25: 37.0 (grid step 0.5)
chi=0.8 boson moments: <n> = 0.33333, <bb> = 0.66667
chi=0.5: RPA omega = 0.866025, RPA E_corr = -0.066987
  N=   4 exact E_corr = -0.081666, gap = 0.963632, E error (exact-RPA) = -0.014679
  N=  10 exact E_corr = -0.071574, gap = 0.905447, E error (exact-RPA) = -0.004586
  N=  20 exact E_corr = -0.069099, gap = 0.886250, E error (exact-RPA) = -0.002111
  N=  50 exact E_corr = -0.067789, gap = 0.874308, E error (exact-RPA) = -0.000802
  N= 100 exact E_corr = -0.067381, gap = 0.870207, E error (exact-RPA) = -0.000394
  N=1000 exact E_corr = -0.067026, gap = 0.866448, E error (exact-RPA) = -0.000039
  N*(E error): extrapolated -0.03868, formula -0.03868
  N*(gap error): extrapolated +0.42265, formula +0.42265
chi=0.8: RPA omega = 0.600000, RPA E_corr = -0.200000
  N=   4 exact E_corr = -0.203028, gap = 0.922403, E error (exact-RPA) = -0.003028
  N=  10 exact E_corr = -0.192043, gap = 0.770208, E error (exact-RPA) = +0.007957
  N=  20 exact E_corr = -0.193143, gap = 0.703810, E error (exact-RPA) = +0.006857
  N=  50 exact E_corr = -0.196074, gap = 0.650673, E error (exact-RPA) = +0.003926
  N= 100 exact E_corr = -0.197740, gap = 0.627952, E error (exact-RPA) = +0.002260
  N=1000 exact E_corr = -0.199738, gap = 0.603149, E error (exact-RPA) = +0.000262
  N*(E error): extrapolated +0.26665, formula +0.26667
  N*(gap error): extrapolated +3.19978, formula +3.20000
N=1000, chi=0.8: second-order energy = -0.16016, all-mode sum = -0.36032
Energy error changes sign at chi = 0.66144
chi=1, N=   1000: exact gap = 0.164065, gap*N^(1/3) = 1.6406
chi=1, N=  10000: exact gap = 0.078251, gap*N^(1/3) = 1.6859
chi=1, N= 100000: exact gap = 0.036780, gap*N^(1/3) = 1.7072
chi=1, N=1000000: exact gap = 0.017171, gap*N^(1/3) = 1.7171
chi=1: gap exponent from the last two N = -0.3308
finished without a failed check
```
